# When transverse phonon quantisation matters in a 100 nm silicon beam: test program

```python
# RESULT UNDER TEST
# A square beam of width w and sound speed v has its first transverse phonon gap
# at T1 = h v / (2 w kB).  Its ballistic heat conductance per polarisation is
#   G = (kB^2 T/h) * sum_{m,n>=0} phi(sqrt(m^2+n^2)/t),   t = T/T1,
#   phi(x) = integral_x^inf y^2 e^y/(e^y-1)^2 dy,
# and for t >> 1 it approaches the smooth law
#   (kB^2 T/h) * [ (pi^5/15) t^2 + 6 zeta(3) t + pi^2/12 ]
# whose first term is the bulk law.  G0 = pi^2 kB^2 T/(3h) is one gapless mode.
# A free isotropic elastic beam is also solved, to test the scalar estimate.
import numpy as np
from scipy.constants import h, hbar, k as kB, pi
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigvalsh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import zeta, lambertw

width = 100e-9        # m
speed = 6000.0        # m/s
T1 = h * speed / (2 * width * kB)
gap_frequency = speed / (2 * width)

# Thermal weight and its running integral W(x) from 0 to x
X_MAX = 60.0
x_grid = np.linspace(0, X_MAX, 6001)
weight = np.ones_like(x_grid)
weight[1:] = (x_grid[1:] / 2 / np.sinh(x_grid[1:] / 2))**2
running = CubicSpline(x_grid, weight).antiderivative()
W_total = float(running(X_MAX))


def W(x):
    return running(np.minimum(x, X_MAX))


def phi(x):
    return W_total - W(x)


def mode_sum(T):
    """G / (kB^2 T/h) from the explicit sum over transverse modes."""
    t = T / T1
    m = np.arange(int(45 * t) + 3)
    return float(np.sum(phi(np.hypot(m[:, None], m[None, :]) / t)))


def bulk_law(T):
    return pi**5 / 15 * (T / T1)**2


def smooth_law(T):
    return bulk_law(T) + 6 * zeta(3) * T / T1 + pi**2 / 12


# Test: weight of one gapless mode
assert abs(W_total - pi**2 / 3) < 1e-8

# Test: transverse gaps from a finite-difference Laplacian with free faces
cells = 24
lap = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
lap[0, 0] = lap[-1, -1] = 1
lap *= (cells / width)**2
lap2d = np.kron(lap, np.eye(cells)) + np.kron(np.eye(cells), lap)
fd_gaps = speed * np.sqrt(np.clip(eigvalsh(lap2d), 0, None))[:6]
index = np.arange(6)
formula_gaps = np.sort(np.hypot(index[:, None], index[None, :]).ravel())[:6]
formula_gaps = formula_gaps * pi * speed / width
assert np.max(np.abs(fd_gaps - formula_gaps)) < 0.01 * formula_gaps[1]


# Test: one gapped mode, heat current integrated over wave number, then dJ/dT
def heat_current(T, omega_gap):
    q_unit = kB * 1.0 / (hbar * speed)

    def integrand(s):
        q = s * q_unit
        omega = np.sqrt(omega_gap**2 + (speed * q)**2)
        velocity = speed**2 * q / omega
        return hbar * omega * velocity / np.expm1(hbar * omega / (kB * T)) / 1e-12
    value = quad(integrand, 0, 50, epsabs=0, epsrel=1e-11, limit=300)[0]
    return value * 1e-12 * q_unit / (2 * pi)


omega_first = 2 * pi * gap_frequency
dT = 1e-3
G_direct = (heat_current(1 + dT, omega_first)
            - heat_current(1 - dT, omega_first)) / (2 * dT)
G_formula = kB**2 / h * float(phi(T1))
assert abs(G_direct / G_formula - 1) < 1e-4

# Test: bulk law from a direction and wave-number integral at 1 K
k_unit = kB / (hbar * speed)
radial = quad(lambda y: y**2 * (y / 2 / np.sinh(y / 2))**2, 1e-9, 60)[0]
angular = quad(lambda c: c, 0, 1)[0]
G_bulk_direct = (width**2 * speed * kB * k_unit**3 * radial
                 * angular * 2 * pi / (2 * pi)**3)
assert abs(G_bulk_direct / (kB**2 / h * bulk_law(1.0)) - 1) < 1e-6

# Test: smooth law against the explicit sum, and plateau at low temperature
assert abs(mode_sum(3 * T1) / smooth_law(3 * T1) - 1) < 1e-3
assert abs(mode_sum(3 * T1) / bulk_law(3 * T1) - 1) > 0.05
assert abs(mode_sum(0.03 * T1) / (pi**2 / 3) - 1) < 1e-6


def discreteness(T):
    return 1 - smooth_law(T) / mode_sum(T)


T_plateau = brentq(lambda T: mode_sum(T) / W_total - 1.1, 0.05, 1.0)
T_disc10 = brentq(lambda T: discreteness(T) - 0.10, 0.1, 2.0)
T_disc1 = brentq(lambda T: discreteness(T) - 0.01, 0.3, 4.0)
T_bulk10 = brentq(lambda T: mode_sum(T) / bulk_law(T) - 1.1, 2.0, 12.0)
assert T_plateau < T_disc10 < T_disc1 < T_bulk10

# Dominant thermal phonon: peak of x^3/(e^x-1)
x_peak = minimize_scalar(lambda x: -x**3 / np.expm1(x), bounds=(1, 6),
                         method="bounded", options={"xatol": 1e-9}).x
assert abs(x_peak - (3 + lambertw(-3 * np.exp(-3)).real)) < 1e-5
wavelength_1K = h * speed / (x_peak * kB)

# Free isotropic elastic beam; lengths in w/2, speeds in the transverse speed
v_trans, v_long = 5400.0, 9000.0      # m/s, rough silicon averages
lame = (v_long / v_trans)**2 - 2      # first Lame constant / shear modulus


def elastic_levels(n, q_values):
    """Frequencies by parity class, in orthonormal Legendre polynomials."""
    d = np.zeros((n, n))
    for j in range(n):
        for i in range(j - 1, -1, -2):
            d[i, j] = np.sqrt((2 * i + 1) * (2 * j + 1))
    one = np.eye(n * n)
    none = np.zeros((n * n, n * n))
    dy, dz = np.kron(d, np.eye(n)), np.kron(np.eye(n), d)
    py, pz = np.repeat(np.arange(n), n) % 2, np.tile(np.arange(n), n) % 2
    classes = []
    for sy, sz, copies in ((0, 0, 1), (1, 1, 1), (1, 0, 2)):
        ix = (py == sy) & (pz == sz)
        iy = (py != sy) & (pz == sz)
        iz = (py == sy) & (pz != sz)

        def row(a, b, c):
            return np.hstack([a[:, ix], b[:, iy], c[:, iz]])
        empty = row(none, none, none)
        strains = [(lame, row(none, dy, dz), row(-one, none, none)),
                   (2, empty, row(-one, none, none)),
                   (2, row(none, dy, none), empty),
                   (2, row(none, none, dz), empty),
                   (1, row(dy, none, none), row(none, one, none)),
                   (1, row(dz, none, none), row(none, none, one)),
                   (1, row(none, dz, dy), empty)]
        k0 = sum(c * f.T @ f for c, f, g in strains)
        k1 = sum(c * (f.T @ g + g.T @ f) for c, f, g in strains)
        k2 = sum(c * g.T @ g for c, f, g in strains)
        levels = [np.sqrt(np.clip(np.linalg.eigvalsh(k0 + q * k1 + q * q * k2),
                                  0, None)) for q in q_values]
        classes.append((copies, np.array(levels)))
    return classes


def elastic_ratio(classes, T):
    """Elastic conductance divided by G0, counting every forward-moving wave."""
    scale = hbar * v_trans / (width / 2) / (kB * T)
    total = sum(copies * np.sum(np.abs(np.diff(W(scale * lev), axis=0)))
                for copies, lev in classes)
    return float(total / W_total)


# Tests: stretching and bending waves of a thin bar at long wavelength
q_small = 0.05
young = (3 * lame + 2) / (lame + 1)
thin = elastic_levels(8, [q_small])
assert abs(thin[0][1][0, 0] / (q_small * np.sqrt(young)) - 1) < 0.01
assert abs(thin[2][1][0, 0] / (q_small**2 * np.sqrt(young / 3)) - 1) < 0.01

q_grid = np.linspace(0, 20, 141)
beam = elastic_levels(16, q_grid)
coarse = elastic_levels(14, q_grid)
cutoffs = np.sort(np.concatenate([np.tile(lev[0], c) for c, lev in beam]))
gapless = int(np.sum(cutoffs < 1e-3))
assert gapless == 4
# Lengthwise shear at q = 0 must have the scalar gap with the transverse speed
assert np.min(np.abs(cutoffs - pi / 2)) < 1e-6
elastic_gap = cutoffs[gapless] * v_trans / (width / 2) / (2 * pi)
assert abs(elastic_ratio(beam, 0.02) - 4) < 1e-2
# Tolerance: the coarser basis misplaces the highest thermally excited modes
assert abs(elastic_ratio(coarse, 1.0) / elastic_ratio(beam, 1.0) - 1) < 0.03
mean_speed = (3 / (2 / v_trans**2 + 1 / v_long**2))**0.5


def elastic_bulk_ratio(T):
    factor = 3 * (speed / mean_speed)**2
    return factor * bulk_law(T) / W_total


for T in (0.1, 0.25, 0.5, 1.0):
    assert 0.7 < elastic_ratio(beam, T) / (3 * mode_sum(T) / W_total) < 2
assert elastic_ratio(beam, 1.0) / elastic_bulk_ratio(1.0) > 1.1

# Sizes of neglected effects
c11, c12, c44, density = 166e9, 64e9, 80e9, 2330.0   # rough silicon values
slow_shear = np.sqrt((c11 - c12) / (2 * density))
fast_long = np.sqrt((c11 + 2 * c12 + 4 * c44) / (3 * density))
thickness = 220e-9
roughness = 1e-9
lattice = 0.543e-9


def level_blur(T):
    """Non-specular fraction at normal incidence, and w/(pi l).

    Here l is the free path along the beam, so w/(pi l) is not a level width."""
    wave_number = x_peak * kB * T / (hbar * speed)
    specular = np.exp(-4 * (wave_number * roughness)**2)
    free_path = width * (1 + specular) / (1 - specular)
    return 1 - specular, width / (pi * free_path)


print(f"beam width                      {width*1e9:.0f} nm")
print(f"sound speed                     {speed/1e3:.1f} km/s")
print(f"first transverse gap            {gap_frequency/1e9:.2f} GHz")
print(f"first gap, energy               {h*gap_frequency/1.602176634e-19*1e3:.4f} meV")
print(f"T1 = h v/(2 w kB)               {T1:.3f} K")
print(f"peak of thermal spectrum, x     {x_peak:.4f}")
print(f"dominant wavelength at 1 K      {wavelength_1K*1e9:.1f} nm")
print(f"G0 at 1 K                       {pi**2*kB**2/(3*h)*1e12:.4f} pW/K")
print(f"G at 1 K, one polarisation      {kB**2/h*mode_sum(1.0)*1e12:.3f} pW/K")
print(f"bulk law at 1 K                 {kB**2/h*bulk_law(1.0)*1e12:.3f} pW/K")
print(f"smooth law at 1 K               {kB**2/h*smooth_law(1.0)*1e12:.3f} pW/K")
print("scalar beam: T (K), G/G0, bulk/G0, G/bulk, discreteness (%)")
for T in (0.1, 0.25, 0.5, 1.0, 2.0, 5.0, 10.0):
    s, b = mode_sum(T), bulk_law(T)
    print(f"  {T:5.2f} {s/W_total:9.3f} {b/W_total:9.3f} {s/b:8.3f}"
          f" {100*discreteness(T):8.3f}")
print(f"G 10% above plateau at          {T_plateau:.3f} K")
print(f"discreteness 10% of G at        {T_disc10:.3f} K")
print(f"discreteness 1% of G at         {T_disc1:.3f} K")
print(f"G 10% above bulk law at         {T_bulk10:.2f} K")
print(f"rough transverse, long. speeds  {v_trans/1e3:.1f}, {v_long/1e3:.1f} km/s")
print(f"flux-weighted mean speed        {mean_speed/1e3:.2f} km/s")
print(f"gapless elastic modes           {gapless}")
print(f"first elastic gap at q = 0      {elastic_gap/1e9:.2f} GHz")
print(f"first elastic gap / kB          {h*elastic_gap/kB:.3f} K")
print("elastic beam: T (K), G/G0, G/bulk, G/(3 scalar G)")
for T in (0.1, 0.25, 0.5, 1.0):
    e = elastic_ratio(beam, T)
    print(f"  {T:5.2f} {e:9.3f} {e/elastic_bulk_ratio(T):9.3f}"
          f" {e*W_total/(3*mode_sum(T)):8.3f}")
print(f"elastic G at 1 K                "
      f"{elastic_ratio(beam, 1.0)*pi**2*kB**2/(3*h)*1e12:.2f} pW/K")
print(f"basis change of elastic G, 1 K  "
      f"{100*abs(elastic_ratio(coarse,1.0)/elastic_ratio(beam,1.0)-1):.3f} %")
print(f"rough C11, C12, C44             {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"rough density                   {density:.0f} kg/m3")
print(f"slowest shear, fastest long.    {slow_shear/1e3:.2f}, {fast_long/1e3:.2f} km/s")
print(f"scalar T1 for these two speeds  {T1*slow_shear/speed:.2f}, {T1*fast_long/speed:.2f} K")
print(f"first gap if {thickness*1e9:.0f} nm thick       {T1*width/thickness:.3f} K")
print(f"assumed face roughness          {roughness*1e9:.1f} nm")
for T in (1.0, 5.0):
    lost, blur = level_blur(T)
    print(f"non-specular part, w/(pi l) at {T:.0f} K  {100*lost:.2f} %, {blur:.4f}")
print(f"w/(pi l), fully diffuse faces   {1/pi:.3f}")
print(f"lattice constant (rough)        {lattice*1e9:.3f} nm")
print(f"lattice frequency shift at 1 K  {(2*pi*lattice/wavelength_1K)**2/24:.1e} (fraction)")
print("every check passed")
```

It prints:

```
beam width                      100 nm
sound speed                     6.0 km/s
first transverse gap            30.00 GHz
first gap, energy               0.1241 meV
T1 = h v/(2 w kB)               1.440 K
peak of thermal spectrum, x     2.8214
dominant wavelength at 1 K      102.1 nm
G0 at 1 K                       0.9464 pW/K
G at 1 K, one polarisation      4.568 pW/K
bulk law at 1 K                 2.831 pW/K
smooth law at 1 K               4.509 pW/K
scalar beam: T (K), G/G0, bulk/G0, G/bulk, discreteness (%)
   0.10     1.000     0.030   33.431   56.785
   0.25     1.098     0.187    5.875   25.568
   0.50     1.886     0.748    2.522    6.721
   1.00     4.826     2.992    1.613    1.283
   2.00    15.292    11.966    1.278    0.201
   5.00    82.664    74.788    1.105    0.015
  10.00   314.635   299.152    1.052    0.002
G 10% above plateau at          0.251 K
discreteness 10% of G at        0.415 K
discreteness 1% of G at         1.102 K
G 10% above bulk law at         5.26 K
rough transverse, long. speeds  5.4, 9.0 km/s
flux-weighted mean speed        6.09 km/s
gapless elastic modes           4
first elastic gap at q = 0      27.00 GHz
first elastic gap / kB          1.296 K
elastic beam: T (K), G/G0, G/bulk, G/(3 scalar G)
   0.10     4.000    45.896    1.333
   0.25     4.262     7.823    1.293
   0.50     6.598     3.028    1.166
   1.00    15.530     1.782    1.073
elastic G at 1 K                14.70 pW/K
basis change of elastic G, 1 K  0.068 %
rough C11, C12, C44             166, 64, 80 GPa
rough density                   2330 kg/m3
slowest shear, fastest long.    4.68, 9.37 km/s
scalar T1 for these two speeds  1.12, 2.25 K
first gap if 220 nm thick       0.654 K
assumed face roughness          1.0 nm
non-specular part, w/(pi l) at 1 K  1.50 %, 0.0024
non-specular part, w/(pi l) at 5 K  31.55 %, 0.0596
w/(pi l), fully diffuse faces   0.318
lattice constant (rough)        0.543 nm
lattice frequency shift at 1 K  4.7e-05 (fraction)
every check passed
```
